# Where does Hunt's columnar-to-equiaxed criterion come from?

**Question.** I am modelling a Zr-refined magnesium casting in which columnar dendrites grow inward while new grains start on zirconium particles in the liquid ahead of them. I was given this condition for fully equiaxed growth:

$$G<0.617\,N_0^{1/3}\left(1-\frac{\Delta T_N^3}{\Delta T_c^3}\right)\Delta T_c .$$

I was also told to replace $N_0$ by $100\,N_0$ to get the limit of fully columnar growth. Where do the cubes and the numerical factor come from, and why would one multiply the number of nuclei by 100? Which way does the inequality point in the second case?

---

**Answer.** The criterion compares two things: how large a new grain becomes before the columnar front reaches it, and how large it must be for the grains together to block the front. The cubes of undercooling come from integrating a quadratic growth law. The cube root of $N_0$ comes from turning a volume fraction into a radius.

## Premises and conventions

Let $z$ point from the columnar solid into the liquid. The undercooling is $\Delta T=T_L-T$, positive below the liquidus temperature $T_L$ of the nominal composition.

1. **Thermal field.** Between the columnar front and the place where grains nucleate, the temperature gradient $G=\partial T/\partial z>0$ is uniform and constant. The isotherms move toward $+z$ at constant speed $V>0$. Heat and solute released by the new grains do not change $T$ or $T_L$.
2. **Growth law.** Columnar and equiaxed dendrite tips both advance at the speed $A\,\Delta T^2$, with the same constant $A$.
3. **Steady front.** The columnar front moves with the isotherms, at undercooling $\Delta T_c$.
4. **Nucleation.** There are $N_0$ sites per unit volume, placed independently and at random. Each starts one grain of zero initial radius when its undercooling reaches $\Delta T_N>0$. The grains stay where they start.
5. **Grain shape.** The envelope of an equiaxed grain is a sphere, whose radius grows at the tip speed for the undercooling at its centre. The envelope volume includes the liquid between the dendrite arms.
6. **Counting.** The grain fraction at an isotherm is computed as in a uniform sample with the thermal history of that isotherm.
7. **Blocking.** Growth is called fully equiaxed if the extended grain fraction, defined in step 3, exceeds 0.66 when the front arrives. It is called fully columnar if that fraction is below one part in 100 of this threshold.

Premise 7 is a convention. The other premises determine how the extended fraction depends on $G$, $V$ and the nucleation parameters.

## Step 1: the undercooling history of one grain

Premises 2 and 3 fix the undercooling of the columnar front:

$$V=A\,\Delta T_c^2,\qquad \Delta T_c=\sqrt{V/A}.$$

Put the front at $z=Vt$. The temperature ahead of it is

$$T(z,t)=T_L-\Delta T_c+G\,(z-Vt),$$

so the undercooling is

$$\Delta T(z,t)=\Delta T_c-G\,(z-Vt).$$

A grain centre has a fixed $z$. Its undercooling therefore rises at the rate

$$\frac{d\Delta T}{dt}=GV .$$

If $\Delta T_c\le\Delta T_N$, the liquid ahead of the front never reaches the nucleation undercooling. No equiaxed grains form there, and growth is columnar for every positive $G$. From here on, take $\Delta T_c>\Delta T_N$.

A grain then starts at the distance $(\Delta T_c-\Delta T_N)/G$ ahead of the front. The front needs the time

$$t_g=\frac{\Delta T_c-\Delta T_N}{GV}$$

to reach its centre. This is the time available for growth.

## Step 2: the radius when the front arrives

By premise 5, $dr/dt=A\,\Delta T^2$. Dividing by the rate of change of undercooling removes time:

$$\frac{dr}{d\Delta T}=\frac{A\,\Delta T^2}{GV}=\frac{\Delta T^2}{G\,\Delta T_c^2}.$$

The last equality uses $V=A\,\Delta T_c^2$. The growth constant cancels because the same law drives the grain and the front: a larger $A$ at fixed $\Delta T_c$ makes the grain grow faster, but brings the front sooner by the same factor.

Integrate from $r=0$ at $\Delta T_N$ to the arrival of the front at $\Delta T_c$:

$$r=\int_{\Delta T_N}^{\Delta T_c}\frac{\Delta T^2}{G\,\Delta T_c^2}\,d\Delta T
=\frac{\Delta T_c^3-\Delta T_N^3}{3G\,\Delta T_c^2}.$$

An equivalent form is

$$r=\frac{\Delta T_c}{3G}\left(1-\frac{\Delta T_N^3}{\Delta T_c^3}\right).$$

One consistency check is worthwhile. The side of the grain facing the hot liquid is less undercooled than its centre. Does it stay below the liquidus? When the centre has undercooling $\Delta T$, with $\Delta T_N\le\Delta T\le\Delta T_c$, the same integral gives

$$G\,r(\Delta T)=\frac{(\Delta T-\Delta T_N)(\Delta T^2+\Delta T\,\Delta T_N+\Delta T_N^2)}{3\,\Delta T_c^2}
\le \Delta T-\Delta T_N .$$

The inequality holds because each of the three terms in the second bracket is at most $\Delta T_c^2$. The undercooling at the hot pole is $\Delta T-Gr$, which is therefore at least $\Delta T_N$. The whole sphere lies below the liquidus throughout its growth.

## Step 3: from radius to grain fraction

Let every sphere grow as if the others were absent. The sum of their volumes per unit volume is the **extended fraction**

$$\phi_e=\frac{4\pi}{3}N_0r^3 .$$

Overlaps are counted more than once, so $\phi_e$ can exceed 1. The fraction $\phi$ actually covered follows from the random placement.

Choose a point in the uniform sample of premise 6. It is covered if at least one centre lies within the distance $r$, that is, inside a ball of volume $w=4\pi r^3/3$. Put $M$ independent sites in a total volume $M/N_0$. The probability that none lies in the ball is

$$\left(1-\frac{N_0w}{M}\right)^M\longrightarrow e^{-N_0w}\qquad(M\to\infty).$$

Since $N_0w=\phi_e$,

$$\phi=1-e^{-\phi_e}.$$

Collisions between grains do not spoil this count. All grains in the uniform sample start together and grow at the same rate, so a point is first reached by the grain with the nearest centre. Every point on the straight line from that centre to the chosen point also has that centre as its nearest one. No other grain can get there first and block the path. The region covered by real grains is thus the union of the freely growing spheres.

At the blocking threshold $\phi_e=0.66$, the covered fraction is $\phi=0.483$. The two fractions differ because the extended one counts overlaps repeatedly.

## Step 4: the fully equiaxed limit

Write $\phi_E=0.66$ for the threshold. The condition $\phi_e>\phi_E$ requires

$$r>\left(\frac{3\phi_E}{4\pi N_0}\right)^{1/3}=0.540\,N_0^{-1/3}.$$

This is the required grain radius, measured against the length $N_0^{-1/3}$ set by the site density. Insert the radius from step 2:

$$\frac{\Delta T_c}{3G}\left(1-\frac{\Delta T_N^3}{\Delta T_c^3}\right)
>\left(\frac{3\phi_E}{4\pi N_0}\right)^{1/3}.$$

Both sides and $G$ are positive, so solving for $G$ keeps its direction clear:

$$G<G_E=\frac13\left(\frac{4\pi}{3\phi_E}\right)^{1/3}
N_0^{1/3}\left(1-\frac{\Delta T_N^3}{\Delta T_c^3}\right)\Delta T_c .$$

With the chosen threshold, the prefactor is 0.617, and therefore

$$\boxed{G<G_E=0.617\,N_0^{1/3}
\left(1-\frac{\Delta T_N^3}{\Delta T_c^3}\right)\Delta T_c}
\qquad\text{(fully equiaxed)}.$$

The factor thus has two sources: the $1/3$ from integrating $\Delta T^2$, and the cube root from the volume of a sphere at the chosen threshold.

## Step 5: the fully columnar limit

Fully columnar growth requires

$$\frac{4\pi}{3}N_0r^3<\frac{\phi_E}{100}.$$

Multiply both sides by 100:

$$\frac{4\pi}{3}(100\,N_0)r^3<\phi_E .$$

This has the form of the previous threshold with $100\,N_0$ in place of $N_0$, but with the inequality reversed. Hence

$$\boxed{G>G_C=0.617\,(100\,N_0)^{1/3}
\left(1-\frac{\Delta T_N^3}{\Delta T_c^3}\right)\Delta T_c}
\qquad\text{(fully columnar)}.$$

The casting does not contain more nuclei in this case. The replacement is algebraic shorthand for a smaller permitted grain fraction.

The two limits have the ratio

$$\frac{G_C}{G_E}=100^{1/3}=4.64.$$

For $G_E\le G\le G_C$, neither strict condition holds, and growth is called mixed. On a logarithmic $G$ axis this band has the same width at every front speed with $\Delta T_c>\Delta T_N$.

## Step 6: what changing the front speed does

Because $\Delta T_c=\sqrt{V/A}$, the equiaxed limit can be written as

$$G_E=0.617\,N_0^{1/3}
\left(\Delta T_c-\frac{\Delta T_N^3}{\Delta T_c^2}\right).$$

The derivative of the bracket is

$$\frac{d}{d\Delta T_c}\left(\Delta T_c-\frac{\Delta T_N^3}{\Delta T_c^2}\right)
=1+\frac{2\Delta T_N^3}{\Delta T_c^3}>0 .$$

Raising $V$ at fixed $G$, $A$, $N_0$ and $\Delta T_N$ thus moves the system toward equiaxed growth. A faster front leaves less time per unit distance, but it also runs at a larger undercooling, which widens the nucleation zone and speeds up the grains. The derivative shows the net effect.

Two limits make the shape of the boundary clear:

- **Just above the nucleation undercooling.** The derivative equals 3 at $\Delta T_c=\Delta T_N$. To first order in $\Delta T_c-\Delta T_N$, the boundary is $G_E=1.85\,N_0^{1/3}(\Delta T_c-\Delta T_N)$, which vanishes at $V=A\,\Delta T_N^2$.
- **Far above it.** As $\Delta T_N/\Delta T_c\to0$, the boundary approaches $G_E=0.617\,N_0^{1/3}\sqrt{V/A}$. The nucleation undercooling drops out, but the site density remains.

## Numerical illustration: a Zr-refined magnesium casting

Consider a model casting in which zirconium particles supply the nucleation sites. All its parameters are assumed:

- site density $N_0=100$ mm$^{-3}$
- nucleation undercooling $\Delta T_N=1$ K
- growth constant $A=20$ µm s$^{-1}$ K$^{-2}$
- front speed $V=180$ µm/s
- three gradients to compare, $G=60$, $20$ and $6$ K/mm

The front undercooling is $\Delta T_c=\sqrt{V/A}=3.00$ K, above $\Delta T_N$, so grains do nucleate ahead of the front. The two limits are

$$G_E=8.28\ \text{K/mm},\qquad G_C=38.4\ \text{K/mm}.$$

The radius formula and $\phi_e=4\pi N_0r^3/3$ then give:

| $G$ (K/mm) | $r$ at the front (µm) | $\phi_e$ | $\phi$ | Growth |
|---:|---:|---:|---:|:---|
| 60 | 16.0 | 0.00173 | 0.00173 | fully columnar |
| 20 | 48.1 | 0.0468 | 0.0457 | mixed |
| 6 | 160 | 1.73 | 0.823 | fully equiaxed |

The extended fractions $\phi_e$ can be compared directly with the thresholds 0.0066 and 0.66. They give the same classification as comparing $G$ with $G_C$ and $G_E$.

How could the middle case be made fully equiaxed? Here are two possible routes.

**Add active sites.** At fixed $V$, $G$ and $\Delta T_N$, the radius does not depend on $N_0$, so $\phi_e$ is proportional to $N_0$. The site density must exceed

$$N_0\,\frac{\phi_E}{\phi_e}=1412\ \text{mm}^{-3},$$

which is 14.1 times the assumed density.

**Raise the front speed.** Keep the original $N_0$ and set $x=\Delta T_c/\Delta T_N$. The equiaxed boundary becomes

$$x-\frac1{x^2}=\frac{G}{0.617\,N_0^{1/3}\Delta T_N}.$$

The left side rises continuously from zero at $x=1$ and grows without bound, so there is one root with $x>1$. For $G=20$ K/mm it is $x=7.00$. The front speed must therefore exceed

$$V=A\,\Delta T_N^2x^2=981\ \text{µm/s}.$$

For this model casting, either change carries the middle case across the fully equiaxed limit.